\section*{Why (111) confinement lets a light L valley join Gamma}

\section*{The question}

In GaAs and similar III--V channels the electrons travel in the $\Gamma$ valley, whose small mass gives fast electrons but few states. A gate close to such a channel spends much of its voltage raising the Fermi level instead of adding charge: this is the density-of-states bottleneck. The L valleys could supply more states, but in bulk GaAs they lie well above $\Gamma$, and their longitudinal mass is heavy. Why can a thin well with a (111) surface bring one of them down to $\Gamma$, and why does that valley then carry current with a light mass? When do its extra states raise the current?

\section*{One heavy axis, put where it does no harm}

Near its minimum an L valley is an ellipsoid with mass $m_l$ along its $\langle111\rangle$ axis and $m_t\ll m_l$ across it. Confinement raises a valley by an energy that falls with the mass along the well normal $z$. Transport depends on the masses in the plane. If the long axis lies along $z$, the heavy mass keeps the confinement energy small, and both in-plane masses are $m_t$. The $\Gamma$ valley has a light mass in every direction, so it rises faster as the well is thinned, and the bulk separation closes.

For a general tilt $\theta$ between axis and normal, let the axis lie in the $yz$ plane and write $c=\cos\theta$, $s=\sin\theta$. The inverse-mass tensor $w$ has
\begin{align}
w_{zz}&=\frac{c^2}{m_l}+\frac{s^2}{m_t},\qquad
w_{yy}=\frac{s^2}{m_l}+\frac{c^2}{m_t},\\
w_{yz}&=sc\left(\frac1{m_l}-\frac1{m_t}\right).
\end{align}
Completing the square in $k_z$,
\begin{equation}
w_{zz}k_z^2+2w_{yz}k_yk_z+w_{yy}k_y^2
=w_{zz}\left(k_z+\frac{w_{yz}}{w_{zz}}k_y\right)^2
+\frac{w_{yy}w_{zz}-w_{yz}^2}{w_{zz}}\,k_y^2 .
\end{equation}
The shift of $k_z$ is a phase factor $e^{-i(w_{yz}/w_{zz})k_yz}$ on the envelope. It leaves hard-wall levels unchanged, so the quantization mass is $m_z=1/w_{zz}$. In the determinant the terms in $1/m_l^2$ and $1/m_t^2$ cancel, leaving
\begin{equation}
w_{yy}w_{zz}-w_{yz}^2=\frac{s^4+c^4+2s^2c^2}{m_lm_t}=\frac1{m_lm_t}.
\end{equation}
Hence
\begin{equation}
\frac1{m_z}=\frac{c^2}{m_l}+\frac{s^2}{m_t},\qquad
m_y=m_lm_tw_{zz}=m_tc^2+m_ls^2,\qquad m_x=m_t .
\end{equation}

On a (111) surface one valley has $c=1$: $m_z=m_l$ and $m_x=m_y=m_t$. The other three have $c=1/3$. On a (001) surface all four have $c^2=1/3$. For rough GaAs values, $m_l=1.9$ and $m_t=0.075$ in units of the free-electron mass $m_0$, the three oblique valleys have $m_z=0.084$ and $m_y=1.70$. They are pushed up like $\Gamma$ and are heavy along one in-plane axis. Diagonalizing the tilted Hamiltonian as a matrix gives the same $m_y$, 1.697. The (001) valleys have $m_z=0.110$ and $m_y=1.29$. The benefit therefore belongs to one L valley of the four.

\section*{At what width do the valleys meet?}

With hard walls and parabolic bands, a valley rises by $\hbar^2\pi^2/(2mW^2)$. If L starts a distance $\Delta$ above $\Gamma$, the edges meet when
\begin{equation}
\frac{\hbar^2\pi^2}{2W^2}\left(\frac1{m_\Gamma}-\frac1{m_l}\right)=\Delta,
\qquad
W=\pi\sqrt{\frac{\hbar^2}{2\Delta}\left(\frac1{m_\Gamma}-\frac1{m_l}\right)} .
\end{equation}
With $m_\Gamma=0.067\,m_0$ and $\Delta=0.29$ eV this is 4.32 nm. Two corrections make the required well thinner.

\subsection*{Nonparabolicity}

Couple the conduction envelope $\psi$ to a valence component $\chi$ lying $1/\alpha$ lower, with strength $P$:
\begin{equation}
E\psi=P\,\mathbf k\cdot\boldsymbol\chi,\qquad
\left(E+\frac1\alpha\right)\boldsymbol\chi=P\,\mathbf k\,\psi,\qquad
P^2=\frac{\hbar^2}{2m_\Gamma\alpha}.
\end{equation}
Eliminating $\boldsymbol\chi$ gives
\begin{equation}
E\psi=\mathbf k\cdot\frac{P^2}{E+1/\alpha}\,\mathbf k\,\psi
=\mathbf k\cdot\frac{\hbar^2}{2m_\Gamma(1+\alpha E)}\,\mathbf k\,\psi ,
\end{equation}
that is, $E(1+\alpha E)=\hbar^2k^2/2m_\Gamma$, with an energy-dependent mass $m(E)=m_\Gamma(1+\alpha E)$. The $\Gamma$ level rises more slowly than $1/W^2$. For $\alpha=0.6\ \mathrm{eV}^{-1}$ the hard-wall crossing moves to 3.96 nm.

\subsection*{Finite barriers}

Let the barrier top lie $V_b$ above the bulk $\Gamma$ edge, with isotropic mass $m_b$. The ground envelope is $\cos k_zz$ inside and decays as $e^{-\kappa|z|}$ outside, where $\kappa^2=2m_b(V_b-E)/\hbar^2$ and $E$ is counted from that same edge. Integrating the envelope equation across the interface shows that $\psi'/m$ is continuous, as is $\psi$. Dividing one condition by the other,
\begin{equation}
\frac{k_z}{m}\tan\frac{k_zW}{2}=\frac{\kappa}{m_b}
\quad\Longrightarrow\quad
k_zW=2\arctan\frac{\kappa/m_b}{k_z/m},
\label{eq:well}
\end{equation}
with $m=m(E)$ for $\Gamma$ and $m=m_l$ for L. A hard wall means $k_zW=\pi$. A state with small $k_z/m$ comes close to that; one with large $k_z/m$ falls well below it.

Take $V_b=2.5$ eV and $m_b=0.3\,m_0$, roughly an alumina-like oxide. The edges meet at $E=0.327$ eV, which is $0.037$ eV above the bulk L edge. With $\hbar^2/2m_0=0.0381\ \mathrm{eV\,nm^2}$, wave numbers in nm$^{-1}$ and masses in $m_0$, $\kappa=\sqrt{0.3\times2.173/0.0381}=4.14$ and $\kappa/m_b=13.8$. Then
\begin{align}
\Gamma:&\quad k_z=\sqrt{\frac{0.067\times0.327\times1.196}{0.0381}}=0.829,
\quad \frac{k_z}{m(E)}=10.3,\quad k_zW=1.85,\\
\mathrm L:&\quad k_z=\sqrt{\frac{1.9\times0.037}{0.0381}}=1.36,
\quad \frac{k_z}{m_l}=0.71,\quad k_zW=3.04 .
\end{align}
Both lines give $W=2.24$ nm. The L electron almost sees hard walls, whereas the $\Gamma$ electron has little more than half the hard-wall phase. Barrier penetration is thus the largest correction here. A finite-difference solution puts $\Gamma$ at 0.3271 eV against 0.3270 eV from Eq.~\eqref{eq:well}; halving its mesh spacing moved it by 0.3 meV.

\section*{Is the L mass still light beside $\Gamma$?}

Confinement also changes the in-plane mass of $\Gamma$. For a normalized envelope and in-plane wave number squared $q$,
\begin{equation}
E=\int\left[\frac{\hbar^2}{2m(z,E)}\left(|\psi'|^2+q|\psi|^2\right)+V|\psi|^2\right]dz .
\end{equation}
Differentiate with respect to $q$ at $q=0$. The change of $\psi$ drops out because the energy is stationary. The explicit dependence of $m$ on $E$ contributes $-\alpha T_{\rm in}/(1+\alpha E)$ times $dE/dq$, where $T_{\rm in}$ is the kinetic energy inside the well. Since $dE/dq=\hbar^2/2m_\parallel$,
\begin{equation}
\frac1{m_\parallel}=
\frac{\langle1/m(z,E)\rangle}{1+\alpha T_{\rm in}/(1+\alpha E)} .
\end{equation}
For hard walls $T_{\rm in}=E$, and the result is $m_\parallel=m_\Gamma(1+2\alpha E)$, or $0.093\,m_0$ at 0.327 eV. With finite barriers part of $E$ is energy in the barrier, so $T_{\rm in}<E$, which lowers the mass; the tail in the heavier barrier raises it. The computed net value is $0.087\,m_0$. The L valley, at $0.075\,m_0$, is heavier than bulk $\Gamma$ but lighter than this confined $\Gamma$ subband. The L and X bands are taken as parabolic, with the in-plane masses they have inside the well. Including the barrier tails would lower the heavy mass of the oblique (111) L valleys from 1.70 to about $1.4\,m_0$, but would change the current ratios found below by less than 1\%. Giving L and X an in-plane nonparabolicity as large as that of $\Gamma$ would lower the (111) current gain found below by only about 1\%.

\section*{When do more states mean more current?}

Consider ballistic transport at high drain bias. At the top of the source barrier only forward-moving states are filled, with Fermi function $f$. With two spins, a subband of valley degeneracy $g$ and constant-energy area $\pi k^2$ in the plane holds
\begin{equation}
n=\frac12\,\frac{2g}{4\pi^2}\int f\,d(\pi k^2)
=\frac g{4\pi}\int k^2\left(-\frac{\partial f}{\partial E}\right)dE .
\end{equation}
In the current the velocity $\hbar^{-1}\partial E/\partial k_x$ turns the $k_x$ integral into an energy integral, and the allowed $k_y$ span $2k_{y,\max}$:
\begin{equation}
J=\frac{2ge}{4\pi^2\hbar}\int dE\,f\,2k_{y,\max}
=\frac{ge}{\pi^2\hbar}\int k_{y,\max}f\,dE .
\end{equation}

Let $x$ be the Fermi level above the lowest edge, and count the gate drive $V$ from the point where $x=0$ at zero charge. The drive divides between insulator and channel: $e^2n=C_{\rm ins}(eV-x)$. In the degenerate limit, for aligned isotropic parabolic subbands with $g=1$, $k^2=2m_ix/\hbar^2$ at the Fermi level, so
\begin{equation}
n=\sum_i\frac{m_ix}{2\pi\hbar^2},\qquad
J=\frac{e}{\pi^2\hbar}\,\frac23\,x^{3/2}\sum_i\frac{\sqrt{2m_i}}{\hbar}.
\end{equation}
Insert $n$ in the voltage balance, with $c_i=e^2m_i/(2\pi\hbar^2C_{\rm ins})$:
\begin{equation}
x\Bigl(1+\sum_ic_i\Bigr)=eV,\qquad
J\propto\frac{\sum_i\sqrt{m_i}}{\bigl(1+\sum_ic_i\bigr)^{3/2}} .
\end{equation}
The numerator counts conducting channels. The denominator is the price: more states lower the Fermi level and with it the velocity. Adding L to $\Gamma$ multiplies the current by
\begin{equation}
R=\left(1+\sqrt{\frac{m_t}{m_\parallel}}\right)
\left(\frac{1+c_\Gamma}{1+c_\Gamma+c_L}\right)^{3/2}.
\label{eq:gain}
\end{equation}

Let each of two gates have an oxide-equivalent thickness of 0.7 nm, so that $C_{\rm ins}=9.87\ \mu\mathrm{F/cm^2}$. The forward density-of-states capacitances are 2.92 for $\Gamma$ and 2.51 for L in the same unit, hence $c_\Gamma=0.296$, $c_L=0.254$ and
\begin{equation}
R=1.927\times\left(\frac{1.296}{1.550}\right)^{3/2}=1.47 .
\end{equation}
Solving the integrals and the voltage balance numerically at $kT=2$ meV and $V=0.3$ V also gives 1.473.

As the insulator thickens, both $c_i$ grow and $R$ falls, reaching 1 at 4.2 nm per gate. Beyond that, a degenerate channel loses by gaining the valley. The opposite limit behaves differently. In a nondegenerate channel $n_i\propto m_i$ and the mean forward velocity is $\sqrt{2kT/\pi m_i}$. When the voltage across the insulator is large beside $kT/e$, the gate sets nearly the same total charge with or without the added valley. At equal total charge the current ratio is
\begin{equation}
\frac{1+\sqrt{m_t/m_\parallel}}{1+m_t/m_\parallel}=\frac{1.927}{1.859}=1.04 .
\end{equation}
The gain has nearly gone, but there is no loss, because the added valley is slightly lighter. The 4.2 nm figure is a degenerate-limit threshold, not a general design limit.

\section*{The full well at room temperature}

The table holds width (2.24 nm), insulator and drive (0.3 V from each well's own lowest edge) fixed at 300 K. The first row keeps the $\Gamma$ subband alone; the others include the L and X valleys and their higher subbands. Current flows along $[1\bar10]$ on (111) and along $[100]$ on (001). Rough X values are an offset of 0.48 eV and masses of 1.3 and $0.23\,m_0$.

\begin{center}
\begin{tabular}{lcccc}
 & $x$ (eV) & $n$ ($10^{12}$ cm$^{-2}$) & $v$ ($10^7$ cm/s) & $J$ (mA/$\mu$m)\\
$\Gamma$ alone & 0.226 & 4.58 & 3.8 & 2.8\\
(111) & 0.177 & 7.56 & 3.5 & 4.2\\
(001) & 0.202 & 6.05 & 2.9 & 2.8
\end{tabular}
\end{center}

The voltage balance can be followed by hand. For (111), $9.87\times10^{-6}\times(0.300-0.177)/(1.602\times10^{-19})=7.6\times10^{12}$ cm$^{-2}$. The charge rises by 65\% over $\Gamma$ alone, the velocity falls by 8\%, and the current rises by 51\%. This gain depends on how the drive is counted. The added valley also raises the off-current; restoring equal off-current costs the (111) well about 17 mV of drive and leaves a gain of about 39\%. The favoured L valley holds 51\% of the charge. Its second subband lies 0.11 eV above its first, below the Fermi level, and so contributes too; Eq.~\eqref{eq:gain} omits it. The oblique L and the X valleys start 0.27 and 0.31 eV above $\Gamma$ and together hold 2.5\%.

The (001) well shows that extra states alone are not enough. Its X and L valleys begin 0.21 and 0.24 eV above $\Gamma$ and take 33\% of the charge. They are heavier in the plane, the mean velocity drops, and the current equals that of $\Gamma$ alone to within 1\%.

\section*{How far to trust the numbers}

The well is about seven (111) bilayers thick, so effective-mass theory is an estimate here. It also treats $\Gamma$ and L as independent. On a (111) surface the favoured L valley has the same in-plane wave vector as $\Gamma$, so the interfaces can mix the two and push aligned levels apart. A coupling of 25 meV, chosen as an illustration, would split them by 50 meV and cut the current gain from 1.51 to about 1.34. Within the model, barriers of 2.0 and 3.0 eV move the crossing to 2.05 and 2.38 nm, and a barrier mass of $0.2\,m_0$ moves it to 2.50 nm. One extra bilayer, 0.33 nm, leaves L 0.041 eV above $\Gamma$ and cuts the current gain from 1.51 to 1.38. One bilayer less puts L 0.053 eV below $\Gamma$ and leaves a gain of 1.31 over $\Gamma$ alone at that width. Exact alignment is therefore not essential, but a thickness fluctuation of one bilayer changes the separation of the two edges by more than $kT=0.026$ eV. Charge spread uniformly over the well would bend the bands by about 30 meV between centre and face; with the actual envelopes, which peak at the centre, the figure is about 35 meV. The alignment responds only to the difference between the averages of this potential over the two envelopes. To first order this raises L by about 6 meV relative to $\Gamma$, well below $kT$. The averages themselves matter more. In the (111) well they are about 23 meV for $\Gamma$ and 29 meV for L, a drop that the balance $e^2n=C_{\rm ins}(eV-x)$ leaves out and that acts like a thicker insulator, beside the 123 meV across the real one. Including this drop self-consistently, with the envelopes held fixed, lowers the three currents in the table to about 2.6, 3.8 and 2.6 mA/$\mu$m, the (111) gain from 1.51 to about 1.43, and the (001) ratio to about 0.99. The other gains quoted in this section leave it out.

Set beside real devices, the assumed insulator is thin and the ballistic current is high: good III--V transistors deliver very roughly 1 mA/$\mu$m or less at comparable drive. Scattering, which the ballistic model leaves out, is one cause. If a fraction $r$ of the injected flux returns, then at fixed charge and mean speed the current is multiplied by $(1-r)/(1+r)$. For $r=0.2$, chosen as an illustration, 4.2 becomes 2.8 mA/$\mu$m. This matters for the comparison, because aligned valleys open $\Gamma$--L scattering and very thin wells are sensitive to rough faces. At fixed gate drive the loss is somewhat smaller, because the returning carriers fill further states and the charge rises: the current is then about 3.0 mA/$\mu$m. If these processes add backscattering of about 0.2 to an otherwise ballistic (111) well, most of the gain over ballistic $\Gamma$ is therefore lost. Interface traps, strain and contact resistance are also left out.

Two further estimates concern the insulator and the off-state. The oxide field is 0.76 MV/cm for a relative permittivity of 9, below the several MV/cm at which good alumina roughly breaks down. For source--drain leakage through a rectangular barrier $\phi=0.3$ eV high, equate the tunnelling factor $e^{-2L\sqrt{2m_t\phi}/\hbar}$ to the thermal factor $e^{-\phi/kT}$. The resulting gate length is $L=7.6$ nm; at shorter lengths, the light mass that helps the on-current also lets the off-state leak. The remaining computed values are in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Input Gamma mass 0.067 m0, nonparabolicity 0.6 1/eV
Input L offset 0.29 eV, ml 1.9 m0, mt 0.075 m0
Input X offset 0.48 eV, ml 1.3 m0, mt 0.23 m0
Input barrier 2.5 eV, barrier mass 0.3 m0
Input EOT per gate 0.7 nm, drive 0.3 V, T 300 K
Thermal energy kT: 0.0259 eV
Oblique L on (111): mz 0.0840 m0
Oblique L heavy in-plane mass: 1.697 m0
Same mass from tilted matrix: 1.697 m0
L on (001): mz 0.1103 m0
L on (001) heavy in-plane mass: 1.292 m0
Crossing width, hard wall parabolic: 4.32 nm
Crossing width, hard wall nonparabolic: 3.96 nm
Crossing width W, finite barrier: 2.235 nm
Crossing width, barrier 2.0 eV: 2.05 nm
Crossing width, barrier 3.0 eV: 2.38 nm
Crossing width, barrier mass 0.2 m0: 2.50 nm
Gamma confinement energy at W: 0.3270 eV
L (normal) confinement energy at W: 0.0370 eV
Finite-difference Gamma level: 0.3271 eV
Its shift on halving the mesh: -0.256 meV
Gamma in-plane edge mass at W: 0.0873 m0
L (normal) in-plane mass: 0.0750 m0
Second L (normal) edge above first: 0.111 eV
(111) oblique L edge above Gamma: 0.271 eV
(111) X edge above Gamma: 0.314 eV
(001) L edge above Gamma: 0.244 eV
(001) X edge above Gamma: 0.205 eV
Insulator capacitance, two gates: 9.87 uF/cm2
Forward DOS capacitance, Gamma: 2.92 uF/cm2
Forward DOS capacitance, one L subband: 2.51 uF/cm2
Degenerate-limit current gain at EOT 0.7 nm: 1.473
Same gain, numerical at kT = 2 meV: 1.473
EOT where degenerate gain ends: 4.17 nm
Gamma only: Fermi level above edge 0.2257 eV
Gamma only: charge 4.58 x1e12 /cm2
Gamma only: velocity 3.82 x1e7 cm/s
Gamma only: current 2.80 mA/um
(111) all valleys: Fermi level above edge 0.1772 eV
(111) all valleys: charge 7.56 x1e12 /cm2
(111) all valleys: velocity 3.50 x1e7 cm/s
(111) all valleys: current 4.24 mA/um
(001) all valleys: Fermi level above edge 0.2018 eV
(001) all valleys: charge 6.05 x1e12 /cm2
(001) all valleys: velocity 2.90 x1e7 cm/s
(001) all valleys: current 2.81 mA/um
Current ratio (111)/Gamma only: 1.512
Current ratio (001)/Gamma only: 1.002
(111) charge share: L normal 0.509, other L and X 0.025
(001) charge share outside Gamma: 0.330
One (111) bilayer: 0.326 nm; W is 6.9 bilayers
One bilayer thicker: L minus Gamma 0.041 eV, gain 1.378
Oxide field 0.76 MV/cm, thickness 1.62 nm
Oxide tunnelling exponential factor: 1.6e-06
Band bending, centre to face: 29.6 meV
Gate length where tunnelling rivals thermal leakage (0.3 eV): 7.6 nm
\end{verbatim}
